# How heat crosses between two small polar spheres

Dear colleague,

You asked how the heat exchanged by two spheres of radius $R=$ 25 nm scales when their centres are $d=$ 100 nm apart. The general answer for $N$ dipoles reduces to a $1/d^6$ law for two of them. Below I derive that law, its corrections, and the places where other scalings take over.

I have no optical data for silicon carbide to put in, so the spheres consist of a model polar dielectric. Its permittivity is

$$\varepsilon=\varepsilon_\infty\frac{\omega_L^2-z}{\omega_T^2-z},\qquad z=\omega^2+i\gamma\omega ,$$

with assumed parameters $\varepsilon_\infty=$ 6.5, $\omega_T=$ 1.5 × 10¹⁴ s⁻¹, $\omega_L=$ 1.8 × 10¹⁴ s⁻¹ and $\gamma=$ 10¹² s⁻¹. All numbers below are the model's.

## From N dipoles to two

Fields vary as $e^{-i\omega t}$, $k=\omega/c$, and the surroundings are vacuum. The premises are $R\ll d$ and $kR\ll1$, so each sphere is a point dipole with quasi-static polarizability

$$a=4\pi R^3\beta,\qquad \beta=\frac{\varepsilon-1}{\varepsilon+2}.$$

The dipole also feels its own radiated field, $ik^3p/(6\pi\varepsilon_0)$. Its response to the field of the others is therefore $\alpha=a/(1-i\eta a)$ with $\eta=k^3/(6\pi)$. Work done on the dipole minus power re-radiated gives the absorption, governed by

$$\mathrm{Im}\,\chi=\mathrm{Im}\,\alpha-\eta|\alpha|^2=\frac{\mathrm{Im}\,a}{|1-i\eta a|^2}.$$

By the fluctuation–dissipation theorem, each Cartesian component of the fluctuating dipole has the one-sided spectrum $4\varepsilon_0\,\mathrm{Im}\chi\,\Theta/\omega$, with measure $d\omega/2\pi$ over positive frequencies. Here $\Theta=\hbar\omega/(e^{\hbar\omega/k_BT}-1)$; the zero-point part cancels in the exchange.

The field at sphere $i$ comes from all other dipoles. Collect $W_{ij}=k^2G^0_{ij}$ for $i\neq j$, with $W_{ii}=0$, and let $A$ be the diagonal matrix of the $\alpha_i$. Then $\varepsilon_0E=W(p^{\rm fl}+\varepsilon_0AE)$, which gives

$$\varepsilon_0E=k^2\mathbb G\,p^{\rm fl},\qquad k^2\mathbb G=(1-WA)^{-1}W .$$

Sphere $i$ absorbs $\omega\varepsilon_0\,\mathrm{Im}\chi_i|E_i|^2$ per unit of spectral measure. Inserting the source spectrum of sphere $j$, and subtracting the reverse flow, gives the net power received by $i$ from $j$:

$$P_{ij}=\int_0^\infty\frac{d\omega}{2\pi}\,[\Theta_j-\Theta_i]\,\mathcal T_{ij},\qquad
\mathcal T_{ij}=4k^4\,\mathrm{Im}\chi_i\,\mathrm{Im}\chi_j\,\mathrm{Tr}[\mathbb G_{ij}\mathbb G_{ij}^\dagger].$$

The same $\mathcal T_{ij}$ serves both directions because $W$ and $A$ are symmetric, and hence so is $\mathbb G$.

For two spheres the matrix splits into one longitudinal and two transverse channels. With $x=kd$, their bare couplings are

$$w_\parallel=\frac{e^{ix}(2-2ix)}{4\pi d^3},\qquad w_\perp=\frac{e^{ix}(x^2+ix-1)}{4\pi d^3},$$

and the dressed coupling in each channel is $w/(1-\alpha_1\alpha_2w^2)$. Now let $x\to0$, drop the radiation term, and drop the denominator. The squared couplings sum to $6/(4\pi d^3)^2$, so

$$\boxed{\mathcal T_0=\frac{3\,\mathrm{Im}\,a_1\,\mathrm{Im}\,a_2}{2\pi^2d^6}}$$

## What dimensional analysis gives

$\Theta\,d\omega$ is already a power, so $\mathcal T$ is a pure number. The available lengths are $R$, $d$ and $1/k$, and $\beta$ is dimensionless. Since $a/(4\pi d^3)=\rho^3\beta$ with $\rho=R/d$, and $\eta a=\tfrac23x^3\rho^3\beta$, the transmission of two equal spheres depends on two groups, $x$ and $\rho^3\beta$. In these terms

$$\mathcal T_0=24\,\rho^6(\mathrm{Im}\,\beta)^2 .$$

## Distance against wavelength

With the dressing denominator and radiation term still dropped, the channel sum gives

$$\mathcal T=\mathcal T_0\left(1+\frac{x^2}{3}+\frac{x^4}{3}\right).$$

For small $x$ the leading correction is $x^2/3$. For large $x$ the transmission becomes $k^4\,\mathrm{Im}a_1\mathrm{Im}a_2/(2\pi^2d^2)$, with relative correction $1/x^2$. The added terms equal the first one at $x^2=(\sqrt{13}-1)/2$, or $x=$ 1.14.

## Dressing and the ceiling on transmission

Keep the denominator and let $x\to0$. Expanding it to first order in $\rho^6$ gives

$$\mathcal T=\mathcal T_0\left[1+6\rho^6\,\mathrm{Re}(\beta_1\beta_2)+\dots\right].$$

At a resonance where $\beta$ is nearly imaginary, the correction is negative: the dipoles screen each other.

The opposite regime has a ceiling. Write $1/a_j=b_j'-ib_j''$ with $b_j''>0$. A channel with real coupling $w$ transmits $4b_1''b_2''w^2/|b_1^{}b_2^{}-w^2|^2$, where $b_j=1/a_j$, and

$$|b_1b_2-w^2|^2-4b_1''b_2''w^2=(b_1'b_2'+b_1''b_2''-w^2)^2+(b_1'b_2''-b_2'b_1'')^2\ge0 .$$

Each channel therefore transmits at most 1, and $\mathcal T\le3$. The boxed law has no such ceiling, so it must fail when $\rho^3|\beta|$ is large enough.

A third body enters at lower order. Put an equal sphere in line, a distance $d$ beyond sphere 2. To first order in its polarizability, $\mathcal T_{12}$ changes by the factor $1+\tfrac14\rho^3\,\mathrm{Re}\,\beta_3$. This is of order $\rho^3$, whereas the pair's own dressing is of order $\rho^6$.

## The resonance and its damping

For our permittivity,

$$\beta=\frac{\varepsilon_\infty-1}{\varepsilon_\infty+2}+\frac{C}{\omega_F^2-z},\quad
\omega_F^2=\frac{\varepsilon_\infty\omega_L^2+2\omega_T^2}{\varepsilon_\infty+2},\quad
C=\frac{3\varepsilon_\infty(\omega_L^2-\omega_T^2)}{(\varepsilon_\infty+2)^2}.$$

The resonance lies at $\omega_F=$ 1.73 × 10¹⁴ s⁻¹, where $\mathrm{Im}\,\beta$ equals $\beta_F=C/(\gamma\omega_F)=$ 15.4. The group that decides the regime is

$$q=\rho^3\beta_F .$$

Here $q=$ 0.241.

Take a narrow resonance, $\gamma\ll\omega_F$ and $q\gamma\ll\omega_F$, and drop the constant part of $\beta$. With $t=2(\omega-\omega_F)/\gamma$ and $m=2q$ (longitudinal) or $m=q$ (each transverse), a channel transmits

$$\frac{4m^2}{[(t-m)^2+1][(t+m)^2+1]},\qquad \int d\omega\,(\dots)=\pi\gamma\frac{m^2}{1+m^2}.$$

The integral is the overlap of two Lorentzians. For a small temperature difference $\Delta T$ the power is $K\Delta T$, and the resonance contributes

$$K=\frac{k_B\gamma}{2}\,f(u)\,S(q),\qquad S=\frac{4q^2}{1+4q^2}+\frac{2q^2}{1+q^2},$$

where $u=\hbar\omega_F/k_BT$ and $f(u)=[(u/2)/\sinh(u/2)]^2$.

**Weak coupling.** For $q\ll1$, $S=6q^2(1-3q^2+\dots)$. Then $K\propto R^6/(\gamma d^6)$, which is the boxed law integrated over the line.

**Strong coupling.** For $q\gg1$, $S=3-9/(4q^2)+\dots$. Then $K\propto\gamma$, and neither $R$ nor $d$ appears at leading order. This is compatible with $R\ll d$ if $\beta_F$ is large enough.

**Crossover.** The two leading forms meet at $q=1/\sqrt2$. In distance this is $d=R(\sqrt2\,\beta_F)^{1/3}$. In damping, at fixed geometry, $\gamma S$ has its single maximum at the same $q$. The best damping for your geometry is thus 3.40 × 10¹¹ s⁻¹, below the assumed value, and it would raise $K$ by a factor of 1.52.

## Temperature

For $u\ll1$, $f=1-u^2/12+\dots$, and $K$ no longer depends on temperature at leading order. For $u\gg1$, $f=u^2e^{-u}(1+2e^{-u}+\dots)$. The factor $f$ falls to one half at $u=$ 2.98, which is a temperature of 444 K.

Cooling does not leave an exponential law in charge indefinitely. Far below resonance $\mathrm{Im}\,\beta\simeq C\gamma\omega/\omega_F^4$. Putting this into $\mathcal T_0$, and using $\int_0^\infty u^4e^u(e^u-1)^{-2}du=4\pi^4/15$, gives a low-frequency contribution

$$K_{\rm low}=\frac{16\pi^3}{5}\,k_B\,q^2\,\frac{\gamma^4}{\omega_F^3u^3}\propto T^3 .$$

Equating it to the leading exponential form of the resonant part gives a second crossover at 46.4 K. Below it the cubic law carries more heat.

## Numbers for your pair

At a mean temperature of 300 K:

| Group | Value here | Crossover |
|---|---|---|
| $x=\omega_Fd/c$ | 0.0578 | 1.14, at $d=$ 1.97 µm |
| $q=\rho^3\beta_F$ | 0.241 | 0.707 |
| $\eta\lvert a\rvert=\tfrac23(\omega_FR/c)^3\beta_F$ | 3.11 × 10⁻⁵ | 1 |
| $u=\hbar\omega_F/k_BT$ | 4.42 | 2.98 |

The third row measures radiation damping. For small $\eta a$ it reduces $\mathrm{Im}\chi$ by the relative amount $2\eta\,\mathrm{Im}\,a$; for large $\eta|a|$, $\mathrm{Im}\chi$ tends to $\mathrm{Im}\,a/(\eta|a|)^2$.

On resonance the boxed law gives $\mathcal T_0=$ 1.39, while the dressed narrow-line form gives 1.03. After integration:

- boxed law: $K=$ 5.80 × 10⁻¹³ W/K
- dressed pair: $K=$ 4.97 × 10⁻¹³ W/K

The boxed law is thus too large by a factor of 1.17. I also integrated the two-sphere transmission with retardation, radiation damping and the full $\beta$ from $\omega_F/100$ to $5\omega_F$. It agrees with the dressed value within one per cent.

If you vary the distance, look at the local slope:

$$n=-\frac{d\ln K}{d\ln d}=\frac{3}{S}\left[\frac{8q^2}{(1+4q^2)^2}+\frac{4q^2}{(1+q^2)^2}\right]=6-18q^2+\dots$$

At 100 nm the model gives $n=$ 5.17. At twice that distance $q$ is eight times smaller and $n=$ 5.98. A slope below 6 at the shorter distance is therefore what mutual dressing predicts within the dipole model.